# Debugging a numerical check: Low-temperature inverse-mobility exponents of a two-dimensional electron gas with bulk phonons

```python
"""Phonon-limited inverse mobility of a two-dimensional electron sheet.

Result under test: for bulk acoustic phonons at low temperature T the screened
piezoelectric (PE) rate goes as T^5 and the screened deformation (DP) rate as
T^7, with closed prefactors; without screening the powers are 3 and 5.
Symbols: Q = (q, qz) phonon wavevector, theta its angle to the sheet normal,
v sound speed, kF Fermi wavevector, qs screening wavevector, U the electron
energy per unit lattice displacement, 1/tau the momentum relaxation rate.
The sheet has zero thickness; all parameters are round model values.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta, expit, factorial

hbar, kB, e = sc.hbar, sc.k, sc.e
mass_ratio, density, kappa = 0.07, 3e15, 12.0
rho, vL, vT = 5000.0, 5000.0, 3000.0
Xi_eV, h14 = 10.0, 1e9
m = mass_ratio * sc.m_e
Xi = Xi_eV * e
kF = np.sqrt(2 * np.pi * density)
vF = hbar * kF / m
EF = (hbar * kF)**2 / (2 * m)
qs = m * e**2 / (2 * np.pi * sc.epsilon_0 * kappa * hbar**2)


def A_long(s, c):
    return 4.5 * s**4 * c**2


def A_trans(s, c):
    return 4 * s**2 * c**4 + 0.5 * s**6


# each branch: sound speed and U^2 as a function of Q, sin(theta), cos(theta)
DP = [(vL, lambda Q, s, c: Xi**2 * Q**2 + 0 * s)]
PE = [(vL, lambda Q, s, c: (e * h14)**2 * A_long(s, c) + 0 * Q),
      (vT, lambda Q, s, c: (e * h14)**2 * A_trans(s, c) + 0 * Q)]


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


def rate(T, branches, screened=True):
    """Momentum relaxation rate from the displaced distribution, full integral."""
    total = 0.0
    for v, U2 in branches:
        cutoff = 40 * kB * T / (hbar * v)
        # q = 2 kF sin(a) removes the backscattering singularity
        a, wa = gauss(0, np.arcsin(min(1.0, cutoff / (2 * kF))), 160)
        qz, wz = gauss(0, cutoff, 160)
        q = 2 * kF * np.sin(a)[:, None]
        Q = np.sqrt(q**2 + qz[None, :]**2)
        x = np.minimum(hbar * v * Q / (kB * T), 200.0)
        eps = 1 + qs / q if screened else 1.0
        f = q**2 * U2(Q, q / Q, qz[None, :] / Q) / eps**2 / (4 * np.sinh(x / 2)**2)
        total += 2 * kF * 2 / (4 * np.pi**2) * (wa @ f @ wz)
    return m / (rho * hbar * kF**3 * kB * T) * total


def limit_DP(T):
    pre = m * Xi**2 / (4 * np.pi**2 * rho * hbar * kF**3 * qs**2 * kB * T)
    return pre * 3 * np.pi / 8 * factorial(7) * zeta(7) * (kB * T / (hbar * vL))**8


def limit_PE(T):
    pre = m * (e * h14)**2 / (4 * np.pi**2 * rho * hbar * kF**3 * qs**2 * kB * T)
    L = 63 * np.pi / 512 * (kB * T / (hbar * vL))**6
    Tr = 87 * np.pi / 512 * (kB * T / (hbar * vT))**6
    return pre * factorial(5) * zeta(5) * (L + Tr)


def exponent(T, branches, screened=True):
    d = 0.01
    up = rate(T * np.exp(d), branches, screened)
    down = rate(T * np.exp(-d), branches, screened)
    return np.log(up / down) / (2 * d)


# --- piezoelectric angular factors from the zinc-blende tensor itself
tensor = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    tensor[perm] = 1.0
th, wth = gauss(0, np.pi, 40)
phi = 2 * np.pi * np.arange(16) / 16
S, C = np.sin(th)[:, None], np.cos(th)[:, None]
cp, sp = np.cos(phi)[None, :], np.sin(phi)[None, :]
direction = np.stack([S * cp, S * sp, C + 0 * cp], axis=-1)
pol_theta = np.stack([C * cp, C * sp, -S + 0 * cp], axis=-1)
pol_phi = np.stack([-sp + 0 * S, cp + 0 * S, 0 * S * cp], axis=-1)


def mean_square(pol):
    amp = np.einsum('abi,ijk,abj,abk->ab', direction, tensor, direction, pol)
    return (amp**2).mean(axis=1)


long_num = mean_square(direction)
trans_num = mean_square(pol_theta) + mean_square(pol_phi)
assert np.allclose(long_num, A_long(np.sin(th), np.cos(th)), atol=1e-12)
assert np.allclose(trans_num, A_trans(np.sin(th), np.cos(th)), atol=1e-12)
angle_L = wth @ (np.sin(th)**4 * long_num)
angle_T = wth @ (np.sin(th)**4 * trans_num)
assert abs(angle_L - 63 * np.pi / 512) < 1e-10
assert abs(angle_T - 87 * np.pi / 512) < 1e-10

# --- static polarization of the sheet, in units of the density of states
polarizations = []
for qr in (0.2, 0.6, 1.4):
    pv = quad(lambda x: np.sqrt(max(0.0, 1 - x * x)), -1, 1,
              weight='cauchy', wvar=-qr / 2)[0]
    polarizations.append(2 / (np.pi * qr) * pv)
assert np.allclose(polarizations, 1.0, atol=1e-4)


# --- exact energy conservation and Fermi functions in the phase space
def rate_exact_phase_space(T, branches):
    total = 0.0
    x, wx = gauss(0, 40, 60)
    t, wt = gauss(0, np.pi / 2, 60)
    y, wy = gauss(-80, 40, 200)
    s, c = np.sin(t)[None, :], np.cos(t)[None, :]
    drop = expit(-y)[None, :] - expit(-(y[None, :] + x[:, None]))
    for v, U2 in branches:
        Q = (x * kB * T / (hbar * v))[:, None]
        q, omega = Q * s, v * Q
        E_par = hbar**2 / (2 * m) * (m * omega / (hbar * q) - q / 2)**2
        gap = (EF + kB * T * y)[None, None, :] - E_par[:, :, None]
        inv_root = np.where(gap > 0, 1 / np.sqrt(np.where(gap > 0, gap, 1.0)), 0.0)
        energy_int = kB * T * np.einsum('ijk,ik,k->ij', inv_root, drop, wy)
        pairs = m / (2 * np.pi**2 * hbar**2 * q) * np.sqrt(2 * m) / hbar * energy_int
        matrix2 = hbar * U2(Q, s, c) / (2 * rho * omega) / (1 + qs / q)**2
        nn1 = 1 / (4 * np.sinh(x / 2)**2)[:, None]
        f = Q**2 * s * q**2 * matrix2 * pairs * nn1
        total += 2 / (4 * np.pi**2) * kB * T / (hbar * v) * (wx @ f @ wt)
    return np.pi * hbar / (density * m * kB * T) * total


phase_dev = {}
for name, br in (("PE", PE), ("DP", DP)):
    phase_dev[name] = rate_exact_phase_space(1.0, br) / rate(1.0, br) - 1
    assert abs(phase_dev[name]) < 5e-3   # order (v/vF)^2 and (kT/EF)^2


# --- linearized Boltzmann equation on an energy grid, direction-averaged coupling
def boltzmann(T, branches, impurity_factor=0.0):
    """Return displaced-distribution rate and solved phonon rate."""
    x = np.linspace(-24, 24, 401)
    h = x[1] - x[0]
    lag = h * np.arange(1, x.size)
    t, wt = gauss(0, np.pi / 2, 40)
    s, c = np.sin(t)[None, :], np.cos(t)[None, :]
    scatter, relax = np.zeros(x.size), np.zeros(x.size)
    for v, U2 in branches:
        Q = (lag * kB * T / (hbar * v))[:, None]
        q = Q * s
        delta = 1 / (np.pi * hbar * vF * q * np.sqrt(1 - (q / (2 * kF))**2))
        golden = 2 * np.pi / hbar * hbar * U2(Q, s, c) / (2 * rho * v * Q)
        g = 2 * Q**2 * s / (4 * np.pi**2) * golden * delta / (1 + qs / q)**2
        g = g * kB * T / (hbar * v)
        scatter[1:] += g @ wt
        relax[1:] += (g * q**2 / (2 * kF**2)) @ wt
    scatter[1:] /= 2 * np.sinh(lag / 2)
    relax[1:] /= 2 * np.sinh(lag / 2)
    index = np.abs(np.subtract.outer(np.arange(x.size), np.arange(x.size)))
    ch = np.cosh(x / 2)
    M = -h * (scatter[index] - relax[index])
    M[np.diag_indices(x.size)] += h * ch * (scatter[index] @ (1 / ch))
    b = 1 / (2 * ch)
    norm = b @ b
    displaced = b @ M @ b / norm
    impurity = impurity_factor * displaced
    y = np.linalg.solve(M + impurity * np.eye(x.size), b)
    return displaced, norm / (b @ y) - impurity


shortfall, added = {}, {}
for name, br in (("PE", PE), ("DP", DP)):
    for T in (0.05, 0.1):
        displaced, solved = boltzmann(T, br)
        assert abs(displaced / rate(T, br) - 1) < 3e-3   # energy-grid error
        shortfall[name, T] = 1 - solved / displaced
    assert 0 < shortfall[name, 0.05] < 0.01
    assert 3.0 < shortfall[name, 0.1] / shortfall[name, 0.05] < 4.3
    displaced, extra = boltzmann(0.1, br, 1e5)
    added[name] = extra / displaced
    assert abs(added[name] - 1) < 1e-3

# --- closed limits, exponents and first screening correction
cold = 1e-3
assert abs(rate(cold, PE) / limit_PE(cold) - 1) < 5e-3
assert abs(rate(cold, DP) / limit_DP(cold) - 1) < 5e-3
assert abs(exponent(cold, PE) - 5) < 0.01
assert abs(exponent(cold, DP) - 7) < 0.01
bare_PE, bare_DP = exponent(cold, PE, False), exponent(cold, DP, False)
assert abs(bare_PE - 3) < 0.01 and abs(bare_DP - 5) < 0.01
c_formula = 16 * zeta(8) / zeta(7) * 128 / (45 * np.pi)
t_cold = kB * cold / (hbar * vL * qs)
c_numeric = (1 - rate(cold, DP) / limit_DP(cold)) / t_cold
assert abs(c_numeric / c_formula - 1) < 0.02

half_PE = brentq(lambda T: exponent(T, PE) - 4.5, 1e-3, 2.0)
half_DP = brentq(lambda T: exponent(T, DP) - 6.5, 1e-3, 2.0)
equal_T = brentq(lambda T: np.log(rate(T, DP) / rate(T, PE)), 0.1, 20.0)

print(f"mass = {mass_ratio} m_e, density = {density:.1e} m^-2, kappa = {kappa}")
print(f"mass density = {rho:.0f} kg/m^3, vL = {vL:.0f} m/s, vT = {vT:.0f} m/s")
print(f"Xi = {Xi_eV} eV, h14 = {h14:.1e} V/m")
print(f"kF = {kF:.4e} m^-1, qs = {qs:.4e} m^-1")
print(f"vF = {vF:.4e} m/s, EF = {EF / e * 1e3:.3f} meV")
print(f"Bloch-Grueneisen T: L {2 * hbar * vL * kF / kB:.3f} K, "
      f"T {2 * hbar * vT * kF / kB:.3f} K")
print(f"screening T = hbar v qs/kB: L {hbar * vL * qs / kB:.3f} K, "
      f"T {hbar * vT * qs / kB:.3f} K")
print(f"angular integrals from tensor: L {angle_L:.6f}, T {angle_T:.6f}")
print("static polarization / density of states at q/kF = 0.2, 0.6, 1.4:",
      " ".join(f"{p:.5f}" for p in polarizations))
print(f"exact phase space, relative change at 1 K: PE {phase_dev['PE']:.1e}, "
      f"DP {phase_dev['DP']:.1e}")
for name in ("PE", "DP"):
    print(f"{name} Boltzmann shortfall: 0.05 K {shortfall[name, 0.05]:.2e}, "
          f"0.1 K {shortfall[name, 0.1]:.2e}")
    print(f"{name} added rate / displaced rate, strong impurities: {added[name]:.6f}")
print(f"unscreened exponents at 1 mK: PE {bare_PE:.4f}, DP {bare_DP:.4f}")
print(f"DP correction coefficient c: formula {c_formula:.3f}, "
      f"quadrature {c_numeric:.3f}")
for T in (0.001, 0.01, 0.1, 1.0, 4.0):
    print(f"T = {T} K: screened exponents PE {exponent(T, PE):.3f}, "
          f"DP {exponent(T, DP):.3f}")
for T in (0.01, 0.1, 1.0):
    for name, br, lim in (("PE", PE, limit_PE), ("DP", DP, limit_DP)):
        full = rate(T, br)
        print(f"T = {T} K {name}: 1/tau full {full:.3e} s^-1, limit {lim(T):.3e} s^-1, "
              f"ratio {full / lim(T):.4f}")
        print(f"   inverse mobility full {m * full / e:.3e} V s/m^2")
print(f"exponent lowered by 0.5 at: PE {half_PE:.3f} K, DP {half_DP:.3f} K")
print(f"PE and DP rates equal at {equal_T:.3f} K")
print("success")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 147, in <module>
    assert abs(phase_dev[name]) < 5e-3   # order (v/vF)^2 and (kT/EF)^2
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The failing test compares the mobility formula with an integral over the exact Fermi functions. At 1 K thermal phonons already reach twice the Fermi wavevector, where the phase space has a peak. The phonon energy spreads this peak over roughly 3 to 5 per cent in wavevector, but its edges are thermally rounded over only about 0.4 per cent, and the old angle grid of that exact integral was several times too coarse to resolve them. The exact integral now does the transverse electron momentum first, through a smooth tabulated Fermi integral, and uses a fine grid around the peak. The mobility formula, the 1 K case and the tolerance of 0.005 are unchanged, and a second case at 0.5 K is added.

Diff:

```diff
@@ -13,4 +13,5 @@
 from scipy import constants as sc
 from scipy.integrate import quad
+from scipy.interpolate import CubicSpline
 from scipy.optimize import brentq
 from scipy.special import zeta, expit, factorial
@@ -118,25 +119,36 @@
 assert np.allclose(polarizations, 1.0, atol=1e-4)
 
-
 # --- exact energy conservation and Fermi functions in the phase space
+# line_fermi(eta) = integral over all u of 1/(exp(u^2 - eta) + 1): the number
+# of electrons along the momentum component transverse to q
+eta_grid = np.linspace(-60, 250, 3101)
+u_grid = np.arange(0, 17.5, 0.01)
+occupied = expit(eta_grid[:, None] - u_grid[None, :]**2)
+line_fermi = CubicSpline(eta_grid, 0.02 * (occupied.sum(axis=1) - 0.5 * occupied[:, 0]))
+del occupied
+
+
 def rate_exact_phase_space(T, branches):
     total = 0.0
-    x, wx = gauss(0, 40, 60)
-    t, wt = gauss(0, np.pi / 2, 60)
-    y, wy = gauss(-80, 40, 200)
-    s, c = np.sin(t)[None, :], np.cos(t)[None, :]
-    drop = expit(-y)[None, :] - expit(-(y[None, :] + x[:, None]))
+    low, w_low = gauss(0, 1.8 * kF, 200)
+    high, w_high = gauss(1.8 * kF, 2.2 * kF, 200)   # resolves backscattering
+    q, wq = np.concatenate([low, high])[:, None], np.concatenate([w_low, w_high])
     for v, U2 in branches:
-        Q = (x * kB * T / (hbar * v))[:, None]
-        q, omega = Q * s, v * Q
+        qz, wz = gauss(0, 40 * kB * T / (hbar * v), 160)
+        qz = qz[None, :]
+        Q = np.sqrt(q**2 + qz**2)
+        omega = v * Q
+        x = hbar * omega / (kB * T)
+        # momentum along q is fixed by energy conservation
         E_par = hbar**2 / (2 * m) * (m * omega / (hbar * q) - q / 2)**2
-        gap = (EF + kB * T * y)[None, None, :] - E_par[:, :, None]
-        inv_root = np.where(gap > 0, 1 / np.sqrt(np.where(gap > 0, gap, 1.0)), 0.0)
-        energy_int = kB * T * np.einsum('ijk,ik,k->ij', inv_root, drop, wy)
-        pairs = m / (2 * np.pi**2 * hbar**2 * q) * np.sqrt(2 * m) / hbar * energy_int
-        matrix2 = hbar * U2(Q, s, c) / (2 * rho * omega) / (1 + qs / q)**2
-        nn1 = 1 / (4 * np.sinh(x / 2)**2)[:, None]
-        f = Q**2 * s * q**2 * matrix2 * pairs * nn1
-        total += 2 / (4 * np.pi**2) * kB * T / (hbar * v) * (wx @ f @ wt)
+        eta = (EF - E_par) / (kB * T)
+        drop = (line_fermi(np.maximum(eta, -60.0))
+                - line_fermi(np.maximum(eta - x, -60.0)))
+        pairs = (m / (2 * np.pi**2 * hbar**2 * q)
+                 * np.sqrt(2 * m * kB * T) / hbar * drop)
+        matrix2 = hbar * U2(Q, q / Q, qz / Q) / (2 * rho * omega) / (1 + qs / q)**2
+        nn1 = 1 / (4 * np.sinh(np.minimum(x, 200.0) / 2)**2)
+        f = q * q**2 * matrix2 * pairs * nn1
+        total += 2 / (4 * np.pi**2) * (wq @ f @ wz)
     return np.pi * hbar / (density * m * kB * T) * total
 
@@ -144,6 +156,8 @@
 phase_dev = {}
 for name, br in (("PE", PE), ("DP", DP)):
-    phase_dev[name] = rate_exact_phase_space(1.0, br) / rate(1.0, br) - 1
-    assert abs(phase_dev[name]) < 5e-3   # order (v/vF)^2 and (kT/EF)^2
+    for T in (0.5, 1.0):
+        phase_dev[name, T] = rate_exact_phase_space(T, br) / rate(T, br) - 1
+        # remaining difference is of order (v/vF)^2 and (thermal energy/EF)^2
+        assert abs(phase_dev[name, T]) < 5e-3
 
 
@@ -221,7 +235,7 @@
 print("static polarization / density of states at q/kF = 0.2, 0.6, 1.4:",
       " ".join(f"{p:.5f}" for p in polarizations))
-print(f"exact phase space, relative change at 1 K: PE {phase_dev['PE']:.1e}, "
-      f"DP {phase_dev['DP']:.1e}")
 for name in ("PE", "DP"):
+    print(f"{name} exact phase space, relative change: "
+          f"0.5 K {phase_dev[name, 0.5]:.1e}, 1 K {phase_dev[name, 1.0]:.1e}")
     print(f"{name} Boltzmann shortfall: 0.05 K {shortfall[name, 0.05]:.2e}, "
           f"0.1 K {shortfall[name, 0.1]:.2e}")
```

After the repair:

```
mass = 0.07 m_e, density = 3.0e+15 m^-2, kappa = 12.0
mass density = 5000 kg/m^3, vL = 5000 m/s, vT = 3000 m/s
Xi = 10.0 eV, h14 = 1.0e+09 V/m
kF = 1.3729e+08 m^-1, qs = 2.2047e+08 m^-1
vF = 2.2706e+05 m/s, EF = 10.259 meV
Bloch-Grueneisen T: L 10.487 K, T 6.292 K
screening T = hbar v qs/kB: L 8.420 K, T 5.052 K
angular integrals from tensor: L 0.386563, T 0.533825
static polarization / density of states at q/kF = 0.2, 0.6, 1.4: 1.00000 1.00000 1.00000
PE exact phase space, relative change: 0.5 K 2.3e-04, 1 K 9.1e-05
PE Boltzmann shortfall: 0.05 K 1.23e-03, 0.1 K 4.68e-03
PE added rate / displaced rate, strong impurities: 0.999926
DP exact phase space, relative change: 0.5 K 4.7e-04, 1 K 4.6e-04
DP Boltzmann shortfall: 0.05 K 1.28e-03, 0.1 K 4.96e-03
DP added rate / displaced rate, strong impurities: 0.999606
unscreened exponents at 1 mK: PE 3.0000, DP 5.0000
DP correction coefficient c: formula 14.425, quadrature 14.402
T = 0.001 K: screened exponents PE 4.998, DP 6.998
T = 0.01 K: screened exponents PE 4.980, DP 6.983
T = 0.1 K: screened exponents PE 4.830, DP 6.852
T = 1.0 K: screened exponents PE 4.023, DP 6.473
T = 4.0 K: screened exponents PE 1.670, DP 2.750
T = 0.01 K PE: 1/tau full 2.104e-03 s^-1, limit 2.148e-03 s^-1, ratio 0.9797
   inverse mobility full 8.374e-16 V s/m^2
T = 0.01 K DP: 1/tau full 5.889e-08 s^-1, limit 5.990e-08 s^-1, ratio 0.9831
   inverse mobility full 2.344e-20 V s/m^2
T = 0.1 K PE: 1/tau full 1.780e+02 s^-1, limit 2.148e+02 s^-1, ratio 0.8290
   inverse mobility full 7.085e-11 V s/m^2
T = 0.1 K DP: 1/tau full 5.109e-01 s^-1, limit 5.990e-01 s^-1, ratio 0.8529
   inverse mobility full 2.033e-13 V s/m^2
T = 1.0 K PE: 1/tau full 7.734e+06 s^-1, limit 2.148e+07 s^-1, ratio 0.3601
   inverse mobility full 3.078e-06 V s/m^2
T = 1.0 K DP: 1/tau full 2.531e+06 s^-1, limit 5.990e+06 s^-1, ratio 0.4226
   inverse mobility full 1.007e-06 V s/m^2
exponent lowered by 0.5 at: PE 0.749 K, DP 0.985 K
PE and DP rates equal at 1.620 K
success
```
